# Why a rhombohedral ferroelectric becomes monoclinic on a square substrate: test program

```python
# RESULT UNDER TEST: a ferroelectric with polarization along [111], clamped to a
# square (001) net, shares with that net only the identity and the mirror (1-10);
# it therefore becomes monoclinic, with polarization (p,p,q), p != q in general.
# Symbols: n = P/Ps (reduced polarization), A = p^2, B = q^2 (reduced),
# theta = angle of P from the film normal, taken as z of the unrotated strain frame
# (turning this film's plane flat adds about 0.4 deg to theta), strains in the order
# xx,yy,zz,yz,xz,xy with engineering shears, measured from a cubic cell of edge a0.
# U = depth of the Landau well, K = its anisotropy (eV per cell);
# g11,g12,g44 = spontaneous-strain coefficients; c11,c12,c44 = stiffness (eV/A^3).
import itertools
import numpy as np
from scipy.optimize import minimize, minimize_scalar
from scipy.constants import e as q_e, epsilon_0, k as k_B

# Rough typical values in the regime of bismuth ferrite on strontium titanate
a_bulk, a_sub = 3.96, 3.91            # angstrom
Ps = 90.0                             # uC/cm2
U, K = 0.06, 0.14                     # eV per cell
g11, g12, g44 = 0.026, -0.011, 0.027
c11, c12, c44 = 1.9, 1.0, 0.45        # eV/A^3
thickness_nm, screening_A, T = 20.0, 0.1, 300.0

edge_strain = (g11 + 2*g12)/3         # normal strain of the free rhombohedral cell
a0 = a_bulk/(1 + edge_strain)
V = a0**3
Y = c11 + c12 - 2*c12**2/c11
diag111 = np.ones(3)/np.sqrt(3)

# ---------- symmetry operations ----------
cubic_ops = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        R = np.zeros((3, 3))
        for row in range(3):
            R[row, perm[row]] = signs[row]
        cubic_ops.append(R)


def net_ops(v1, v2):
    """Cubic operations that map the plane net spanned by v1, v2 onto itself."""
    basis = np.array([v1, v2], float).T
    kept = []
    for R in cubic_ops:
        coef = np.linalg.pinv(basis) @ R @ basis
        if (np.allclose(basis @ coef, R @ basis, atol=1e-9)
                and np.allclose(coef, np.round(coef), atol=1e-9)):
            kept.append(R)
    return kept


def keep_vector(ops, vec):
    return [R for R in ops if np.allclose(R @ np.array(vec, float), vec, atol=1e-9)]


square = net_ops([1, 0, 0], [0, 1, 0])
rectangle = net_ops([1, 0, 0], [0, 1.02, 0])
triangle = net_ops([1, -1, 0], [0, 1, -1])
on_substrate = [R for R in square if R[2, 2] > 0]
bulk_group = keep_vector(cubic_ops, [1, 1, 1])
film_group = keep_vector(square, [1, 1, 1])
mirror = np.eye(3) - np.outer([1, -1, 0], [1, -1, 0])
assert len(square) == 16 and len(on_substrate) == 8 and len(bulk_group) == 6
assert len(film_group) == 2
assert any(np.allclose(R, mirror) for R in film_group)
assert len(keep_vector(on_substrate, [1, 1, 1])) == 2
assert len(keep_vector(rectangle, [1, 1, 1])) == 1
assert len(keep_vector(triangle, [1, 1, 1])) == 6
force_dim_bulk = np.trace(sum(bulk_group))/len(bulk_group)
force_dim_film = np.trace(sum(film_group))/len(film_group)
assert abs(force_dim_bulk - 1) < 1e-12 and abs(force_dim_film - 2) < 1e-12
# Antiphase oxygen tilt: axial vector whose sign a lattice translation can restore
tilt = np.array([1, 1, 1.2])
with_tilt = [R for R in film_group
             if any(np.allclose(np.linalg.det(R)*R @ tilt, s*tilt) for s in (1, -1))]
assert len(with_tilt) == 2

# ---------- energy with constrained linear elasticity, cubic stiffness ----------
C = np.zeros((6, 6))
C[:3, :3] = c12
C[[0, 1, 2], [0, 1, 2]] = c11
C[[3, 4, 5], [3, 4, 5]] = c44


def free_strain(n):
    x, y, z = n
    s = x*x + y*y + z*z
    return np.array([g12*s + (g11 - g12)*x*x, g12*s + (g11 - g12)*y*y,
                     g12*s + (g11 - g12)*z*z, g44*y*z, g44*x*z, g44*x*y])


def landau(n):
    n2 = np.asarray(n)**2
    s = n2.sum()
    return U*((s - 1)**2 - 1) + K*((n2**2).sum() - s*s/3)


def clamp(t1, t2):
    """Inverse matrix of the constrained strain problem for plane axes t1, t2."""
    def row(a, b):
        return [a[0]*b[0], a[1]*b[1], a[2]*b[2], (a[1]*b[2] + a[2]*b[1])/2,
                (a[0]*b[2] + a[2]*b[0])/2, (a[0]*b[1] + a[1]*b[0])/2]
    rows = np.array([row(t1, t1), row(t2, t2), 2*np.array(row(t1, t2))])
    return np.linalg.inv(np.block([[C, rows.T], [rows, np.zeros((3, 3))]]))


net001 = clamp(np.array([1., 0, 0]), np.array([0, 1., 0]))
net111 = clamp(np.array([1., -1, 0])/np.sqrt(2), np.array([1., 1, -2])/np.sqrt(6))


def film_strain(n, em, net=net001):
    rhs = np.concatenate([C @ free_strain(n), [em, em, 0.0]])
    return (net @ rhs)[:6]


def film_energy(n, em, net=net001, depol=0.0):
    d = film_strain(n, em, net) - free_strain(n)
    return landau(n) + 0.5*V*d @ C @ d + depol*n[2]**2


def gradient(f, n, h=1e-4):
    return np.array([(f(n + h*u) - f(n - h*u))/(2*h) for u in np.eye(3)])


def relax(start, em, depol=0.0):
    r = minimize(lambda n: film_energy(n, em, depol=depol), start,
                 method="BFGS", options={"gtol": 1e-7})
    return r.x, r.fun


# ---------- closed form for the film state ----------
def closed_form(em, depol=0.0, aniso=K):
    h = g11 + g12
    m11 = 8*U + 4*aniso/3 + 2*V*Y*h*h + V*c44*g44**2
    m12 = 4*U - 4*aniso/3 + 2*V*Y*h*g12
    m22 = 2*U + 4*aniso/3 + 2*V*Y*g12**2
    rhs = [4*U + 2*V*Y*h*em, 2*U + 2*V*Y*g12*em - depol]
    return np.linalg.solve([[m11, m12], [m12, m22]], rhs)


def angle(AB):
    return np.degrees(np.arctan2(np.sqrt(2*AB[0]), np.sqrt(AB[1])))


def vector(AB):
    return np.sqrt([AB[0], AB[0], AB[1]])


def strain_of(misfit):
    return a_bulk*(1 + misfit)/a0 - 1


def misfit_of(em):
    return (1 + em)*a0/a_bulk - 1


misfit = a_sub/a_bulk - 1
em = strain_of(misfit)
assert abs(film_energy(np.zeros(3), em) - V*Y*em**2) < 1e-10

# Free crystal is rhombohedral
rng = np.random.default_rng(3)
for _ in range(8):
    r = minimize(landau, rng.normal(size=3)*0.5, method="BFGS", options={"gtol": 1e-7})
    assert np.allclose(np.abs(r.x), diag111, atol=1e-4)

# Film: free search over all directions against the closed form
AB = closed_form(em)
n_film = vector(AB)
starts = [np.array(s)*np.array([0.62, 0.55, 0.5])
          for s in itertools.product([1, -1], repeat=3)]
starts += [v/np.linalg.norm(v) for v in rng.normal(size=(24, 3))]
found = [relax(s, em) for s in starts]
E_film = min(f for _, f in found)
lowest = [n for n, f in found if f < E_film + 1e-7]
assert all(np.allclose(np.abs(n), n_film, atol=1e-4) for n in lowest)
variants = len({tuple(np.sign(n)) for n in lowest})
assert variants == len(square)//len(film_group)

# Turning force at [111]: (001) film, and (111) film as control
def in_mirror(theta):
    return np.array([np.sin(theta)/np.sqrt(2), np.sin(theta)/np.sqrt(2), np.cos(theta)])


theta111 = np.arccos(1/np.sqrt(3))


def torque_numeric(strain):
    h = 1e-4
    return (film_energy(in_mirror(theta111 + h), strain)
            - film_energy(in_mirror(theta111 - h), strain))/(2*h)


def torque_formula(strain):
    u0 = strain - edge_strain
    return np.sqrt(2)/3*V*(-2*Y*(g11 - g12)*u0 + c44*g44**2/3)


for s in (em, edge_strain, 0.01):
    assert abs(torque_numeric(s) - torque_formula(s)) < 1e-6
force001 = gradient(lambda n: film_energy(n, em), diag111)
force111 = gradient(lambda n: film_energy(n, em, net111), diag111)
side001 = np.linalg.norm(np.cross(force001, diag111))
side111 = np.linalg.norm(np.cross(force111, diag111))
assert abs(force001 @ np.array([1, -1, 0])) < 1e-8
assert side001 > 1e-2 and side111 < 1e-8 and np.linalg.norm(force111) > 1e-4

# ---------- symmetry of the relaxed cells, counted from their metric ----------
all_int = np.array(list(itertools.product([-1, 0, 1], repeat=9)), float).reshape(-1, 3, 3)


def cell_symmetry(cell, n):
    G = cell.T @ cell
    moved = np.transpose(all_int, (0, 2, 1)) @ G @ all_int
    ok = all_int[np.abs(moved - G).max(axis=(1, 2)) < 1e-7]
    inv = np.linalg.inv(cell)
    polar = [W for W in ok if np.allclose(cell @ W @ inv @ n, n, atol=1e-7)]
    return len(ok), len(polar)


def film_cell(n, strain):
    s = film_strain(n, strain)
    return a0*np.array([[1 + s[0], 0, s[4]], [0, 1 + s[1], s[3]], [0, 0, 1 + s[2]]])


s = free_strain(diag111)
bulk_cell = a0*(np.eye(3) + np.array([[s[0], s[5]/2, s[4]/2],
                                      [s[5]/2, s[1], s[3]/2],
                                      [s[4]/2, s[3]/2, s[2]]]))
sym_bulk = cell_symmetry(bulk_cell, diag111)
sym_film = cell_symmetry(film_cell(n_film, em), n_film)
assert sym_bulk == (12, 6) and sym_film == (4, 2)

# Special misfits: A and B are linear in the strain, so roots follow from two points
s0, s1 = closed_form(0.0), closed_form(0.01)
slope = (s1 - s0)/0.01
em_tet, em_ort = -s0[0]/slope[0], -s0[1]/slope[1]
em_acc = -(s0[0] - s0[1])/(slope[0] - slope[1])
n_acc = vector(closed_form(em_acc))
n_check, _ = relax(np.array([0.6, 0.55, 0.5]), em_acc)
assert np.ptp(n_check) < 1e-4
sym_acc = cell_symmetry(film_cell(n_acc, em_acc), n_acc)
assert sym_acc == (4, 2)
inside, _ = relax(np.array([0.2, 0.15, 1.0]), em_tet + 0.005)
outside, _ = relax(np.array([0.2, 0.15, 1.0]), em_tet - 0.005)
assert abs(inside[0]) > 0.05 and np.abs(outside[:2]).max() < 1e-3
inside, _ = relax(np.array([0.7, 0.65, 0.2]), em_ort - 0.005)
outside, _ = relax(np.array([0.7, 0.65, 0.2]), em_ort + 0.005)
assert abs(inside[2]) > 0.05 and abs(outside[2]) < 1e-3

sweep = []
for m in (-0.02, -0.01, 0.0, 0.01, 0.02):
    ab = closed_form(strain_of(m))
    n_num, _ = relax(np.array([0.6, 0.55, 0.5]), strain_of(m))
    assert np.allclose(np.abs(n_num), vector(ab), atol=1e-4)
    sweep.append((m, angle(ab)))

# ---------- example: cell, energies and neglected effects ----------
strain = film_strain(n_film, em)
c_height = a0*(1 + strain[2])
lean = np.degrees(np.arctan(np.hypot(strain[3], strain[4])/(1 + strain[2])))
held = minimize_scalar(lambda r: film_energy(r*diag111, em), bounds=(0.5, 1.5),
                       method="bounded", options={"xatol": 1e-9})
gain = held.fun - E_film
assert gain > 0
shear_energy = 0.5*V*c44*(g44*AB[0])**2

# Imperfect screening: two vacuum-like layers of the screening length
d_m, lam_m, Ps_SI = thickness_nm*1e-9, screening_A*1e-10, Ps*1e-2
depol = V*1e-30*lam_m*Ps_SI**2/(epsilon_0*d_m)/q_e
E_in, E_layer = np.linalg.solve([[d_m, 2*lam_m], [epsilon_0, -epsilon_0]], [0, -Ps_SI])
stored = 0.5*epsilon_0*(E_in**2*d_m + 2*E_layer**2*lam_m)*V*1e-30/d_m/q_e
assert abs(stored/depol - 1) < 5*lam_m/d_m
AB_dep = closed_form(em, depol)
n_dep, _ = relax(np.array([0.6, 0.55, 0.5]), em, depol)
assert np.allclose(np.abs(n_dep), vector(AB_dep), atol=1e-4)
field = 2*lam_m*np.sqrt(AB_dep[1])*Ps_SI/(epsilon_0*d_m)*1e-8

# Equilibrium thickness for misfit dislocations (isotropic line-energy estimate)
nu = c12/(c11 + c12)
h_c = 100.0
for _ in range(200):
    h_c = c44*a_sub/(4*np.pi*(1 - nu)*Y*abs(misfit))*(np.log(h_c/a_sub) + 1)

# Thermal spread of the angle for a block of 1000 cells moving together
H = np.array([(gradient(lambda n: film_energy(n, em), n_film + 1e-3*u)
               - gradient(lambda n: film_energy(n, em), n_film - 1e-3*u))/2e-3
              for u in np.eye(3)])
out = np.array([1, -1, 0])/np.sqrt(2)
out_curv = out @ H @ out
assert np.linalg.eigvalsh((H + H.T)/2).min() > 0
th = np.radians(angle(AB))
turn = np.array([np.cos(th)/np.sqrt(2), np.cos(th)/np.sqrt(2), -np.sin(th)])
spread = np.degrees(np.sqrt(k_B*T/q_e*(turn @ np.linalg.inv(H) @ turn)/1000)
                    / np.linalg.norm(n_film))

print("Operations of square net:", len(square), " with substrate below:", len(on_substrate))
for d in ([0, 0, 1], [1, 1, 0], [1, 0, 0], [1, 1, 1], [1, 1, 2], [1, 0, 2], [1, 2, 3]):
    print("  shared with P along", d, ":", len(keep_vector(square, d)))
print("P [111] on rectangular net:", len(keep_vector(rectangle, [1, 1, 1])),
      " on (111) net:", len(keep_vector(triangle, [1, 1, 1])))
print(f"Allowed force components: bulk {force_dim_bulk:.0f}, film {force_dim_film:.0f}")
print("Shared operations with antiphase tilts:", len(with_tilt))
print("Cell operations (lattice, lattice+P): bulk", sym_bulk, "film", sym_film)
print("Equivalent polarization states (model does not sense the substrate side):", variants)
print(f"Inputs: a_bulk {a_bulk} A, a_sub {a_sub} A, Ps {Ps:.0f} uC/cm2")
print(f"Inputs: U {U} eV/cell, K {K} eV/cell")
print(f"Inputs: g11 {g11}, g12 {g12}, g44 {g44}")
print(f"Inputs: c11 {c11}, c12 {c12}, c44 {c44} eV/A^3")
print(f"Reference edge a0 {a0:.4f} A, cell volume V {V:.2f} A^3")
print(f"Biaxial modulus Y {Y:.4f} eV/A^3")
print(f"Misfit m {100*misfit:.3f} %, strain e_m {100*em:.3f} %")
print(f"Free-cell normal strain {100*edge_strain:.3f} %, shear {100*g44/3:.3f} %")
print(f"Torque at [111], this film: {torque_formula(em):.4f} eV/rad per cell")
print(f"Torque at [111], matched edges: {torque_formula(edge_strain):.5f} eV/rad per cell")
print(f"Sideways force at [111]: (001) film {side001:.4f}, (111) film {side111:.1e} eV")
print(f"A {AB[0]:.4f}, B {AB[1]:.4f} (reduced)")
print(f"P in plane, each axis {Ps*n_film[0]:.1f}, normal {Ps*n_film[2]:.1f} uC/cm2")
print(f"P magnitude {Ps*np.linalg.norm(n_film):.1f} uC/cm2")
print(f"Angle from normal: bulk {np.degrees(theta111):.2f}, film {angle(AB):.2f} deg")
print(f"Energy gained by turning {gain:.5f} eV/cell")
print(f"Film cell height {c_height:.4f} A, height/edge {c_height/a_sub:.4f}")
print(f"Film shears yz, xz, xy: {100*strain[3]:.3f}, {100*strain[4]:.3f}, "
      f"{100*abs(strain[5]):.3f} %")
print(f"Lean of c axis toward [110] {lean:.3f} deg")
for m, t in sweep:
    print(f"  misfit {100*m:+.1f} %: angle {t:.2f} deg")
print(f"Accidental p=q (unrotated strain frame) at misfit {100*misfit_of(em_acc):.3f} %, cell operations", sym_acc)
print(f"Model edges: tetragonal below {100*misfit_of(em_tet):.2f} %, "
      f"orthorhombic above {100*misfit_of(em_ort):.2f} %")
print(f"Curvature against leaving the mirror {out_curv:.3f} eV/cell (reduced P)")
print(f"Screening length {screening_A} A, film thickness {thickness_nm:.0f} nm")
print(f"Depolarizing field {field:.2f} MV/cm, angle with it {angle(AB_dep):.2f} deg")
print(f"Equilibrium dislocation thickness {h_c/10:.1f} nm (rough)")
print(f"Angle if half the misfit is relieved {angle(closed_form(strain_of(misfit/2))):.2f} deg")
print(f"Angle with K halved {angle(closed_form(em, aniso=K/2)):.2f}, "
      f"doubled {angle(closed_form(em, aniso=2*K)):.2f} deg")
print(f"Clamped in-plane shear energy {shear_energy:.5f} eV/cell")
print(f"Half the lean of the c axis (approximate frame rotation) {lean/2:.2f} deg")
print(f"Thermal angle spread, 1000 cells, {T:.0f} K: {spread:.2f} deg")
print("OK")
```

It prints:

```
Operations of square net: 16  with substrate below: 8
  shared with P along [0, 0, 1] : 8
  shared with P along [1, 1, 0] : 4
  shared with P along [1, 0, 0] : 4
  shared with P along [1, 1, 1] : 2
  shared with P along [1, 1, 2] : 2
  shared with P along [1, 0, 2] : 2
  shared with P along [1, 2, 3] : 1
P [111] on rectangular net: 1  on (111) net: 6
Allowed force components: bulk 1, film 2
Shared operations with antiphase tilts: 2
Cell operations (lattice, lattice+P): bulk (12, 6) film (4, 2)
Equivalent polarization states (model does not sense the substrate side): 8
Inputs: a_bulk 3.96 A, a_sub 3.91 A, Ps 90 uC/cm2
Inputs: U 0.06 eV/cell, K 0.14 eV/cell
Inputs: g11 0.026, g12 -0.011, g44 0.027
Inputs: c11 1.9, c12 1.0, c44 0.45 eV/A^3
Reference edge a0 3.9547 A, cell volume V 61.85 A^3
Biaxial modulus Y 1.8474 eV/A^3
Misfit m -1.263 %, strain e_m -1.131 %
Free-cell normal strain 0.133 %, shear 0.900 %
Torque at [111], this film: 0.0536 eV/rad per cell
Torque at [111], matched edges: 0.00319 eV/rad per cell
Sideways force at [111]: (001) film 0.0536, (111) film 5.7e-14 eV
A 0.2634, B 0.4317 (reduced)
P in plane, each axis 46.2, normal 59.1 uC/cm2
P magnitude 88.1 uC/cm2
Angle from normal: bulk 54.74, film 47.85 deg
Energy gained by turning 0.00316 eV/cell
Film cell height 4.0200 A, height/edge 1.0281
Film shears yz, xz, xy: 0.910, 0.910, 0.000 %
Lean of c axis toward [110] 0.726 deg
  misfit -2.0 %: angle 44.00 deg
  misfit -1.0 %: angle 49.20 deg
  misfit +0.0 %: angle 54.34 deg
  misfit +1.0 %: angle 59.60 deg
  misfit +2.0 %: angle 65.25 deg
Accidental p=q (unrotated strain frame) at misfit 0.076 %, cell operations (4, 2)
Model edges: tetragonal below -6.74 %, orthorhombic above 4.30 %
Curvature against leaving the mirror 0.365 eV/cell (reduced P)
Screening length 0.1 A, film thickness 20 nm
Depolarizing field 0.63 MV/cm, angle with it 49.76 deg
Equilibrium dislocation thickness 2.7 nm (rough)
Angle if half the misfit is relieved 51.09 deg
Angle with K halved 43.10, doubled 50.92 deg
Clamped in-plane shear energy 0.00070 eV/cell
Half the lean of the c axis (approximate frame rotation) 0.36 deg
Thermal angle spread, 1000 cells, 300 K: 0.44 deg
OK
```
